# Glazman-Matveev two-trap hopping conductance of a thick disordered barrier: a numerical check

```python
"""
Two-trap phonon-assisted hopping through a thick disordered barrier.
Result under test (conductance per area, linear response, thick barrier):
  G/S = (pi/4) A (e^2/hbar) g^2 a^3 rbar (gam^2 lam)^(1/3) (kT)^(4/3) exp(-2d/3a)
  rbar = d/3 + (a/3) ln(lam kT/gam) + kappa a
d barrier thickness, a decay length of trap wavefunctions exp(-r/a),
g trap density of states, gam exp(-2z/a) = hbar * metal-trap rate,
lam D/(1-exp(-D/kT)) exp(-2r/a) = hbar * trap-trap rate, D = energy given up,
A and kappa pure numbers. Internal units: eV, nm, K; conductance in siemens.
x1, x2 are trap energies from the Fermi level over kT; u is the repulsion
between the traps over kT; b is the spin degeneracy of an occupied trap.
"""
import numpy as np
from scipy import constants as sc
from scipy.special import expit, gamma
from scipy.integrate import simpson, trapezoid, quad
from scipy.optimize import minimize, minimize_scalar
from scipy.stats import qmc

kB = sc.k / sc.e
hbar = sc.hbar / sc.e
G_unit = sc.e**2 / sc.hbar

# ---- example parameters: rough values for an amorphous-silicon barrier ----
d, a, T0 = 20.0, 0.8, 15.0
g = 1e18 * 1e-21                 # per eV per nm^3
gam = 0.1                        # eV
deform, t0 = 3.0, 0.1            # eV, eV
density, sound = 2300.0, 8000.0  # kg/m^3, m/s
eps_r = 12.0
hs = hbar * sound * 1e9          # eV nm
stiff = density * sound**2 / sc.e * 1e-27   # eV/nm^3
lam = deform**2 * t0**2 / (np.pi * stiff * hs**3)


def phonon(D):
    """D/(1-exp(-D)), with its limit 1 at D=0."""
    D = np.asarray(D, float)
    safe = np.where(np.abs(D) < 1e-9, 1.0, D)
    return np.where(np.abs(D) < 1e-9, 1.0, safe / (-np.expm1(-safe)))


def link_factors(x1, x2, u=0.0, b=1):
    """Equilibrium exchange factors of the five links between the four states."""
    w10, w01 = b * np.exp(-x1), b * np.exp(-x2)
    w11 = b * b * np.exp(-x1 - x2 - u)
    Z = 1 + w10 + w01 + w11
    left_empty = b * expit(-x1) / Z
    right_empty = b * expit(-x2) / Z
    left_full = w01 * b * expit(-x1 - u) / Z
    right_full = w10 * b * expit(-x2 - u) / Z
    hop = w10 * phonon(x1 - x2) / Z
    return left_empty, right_empty, left_full, right_full, hop


def end_paths(L, R, f):
    le, re, lf, rf = f[:4]
    return L*le*R*re / (L*le + R*re) + L*lf*R*rf / (L*lf + R*rf)


def chain_rate(L, R, W, f):
    return 1 / (1 / (W * f[4]) + 1 / end_paths(L, R, f))


# ---- test: second-order phonon amplitude from an avoided crossing ----
nph, t, M1, M2 = 8, 0.02, 0.03, -0.02
low = np.diag(np.sqrt(np.arange(1, nph)), 1)
num = np.diag(np.arange(nph))


def crossing_gap(w):
    site = np.array([[1.0, t], [t, 0.0]])
    H = (np.kron(site, np.eye(nph)) + w * np.kron(np.eye(2), num)
         + np.kron(np.diag([M1, M2]), low + low.T))
    ev = np.linalg.eigvalsh(H)
    return ev[2] - ev[1]


gap = minimize_scalar(crossing_gap, bounds=(0.98, 1.02), method="bounded",
                      options={"xatol": 1e-9}).fun
assert abs(gap / (2 * t * abs(M2 - M1)) - 1) < 0.02

# ---- test: golden-rule hop rate from an explicit sum over phonon modes ----
# units hbar = sound speed = density = deformation potential = amplitude = 1;
# the tolerance covers the finite width of the smeared delta function
dq, eta, dist = 0.05, 0.06, 5.0
q1 = np.arange(-26, 27) * dq
qx, qy, qz = np.meshgrid(q1, q1, q1, indexing="ij")
q = np.sqrt(qx**2 + qy**2 + qz**2)
for D in (0.7, 1.0):
    smeared = np.exp(-(q - D)**2 / (2*eta**2)) / (eta * np.sqrt(2*np.pi))
    modes = q / 2 * (dq / (2*np.pi))**3 * 2 * (1 - np.cos(qx * dist))
    summed = 2 * np.pi / D**2 * np.sum(modes * smeared)
    assert abs(summed / (D*(1 - np.sin(D*dist)/(D*dist))/np.pi) - 1) < 0.04


# ---- test: resistor network against the stationary master equation ----
def master_current(v, x1, x2, u, b, L, R, W):
    M = np.zeros((4, 4))         # states: empty, trap 1, trap 2, both

    def add(i, j, forward, back):
        M[j, i] += forward
        M[i, i] -= forward
        M[i, j] += back
        M[j, j] -= back
    for i, j, rate, en in ((0, 1, L, x1 - v/2), (2, 3, L, x1 + u - v/2),
                           (0, 2, R, x2 + v/2), (1, 3, R, x2 + u + v/2)):
        add(i, j, rate * b * expit(-en), rate * expit(en))
    w12, w21 = W * float(phonon(x1 - x2)), W * float(phonon(x2 - x1))
    add(1, 2, w12, w21)
    M[0] = 1.0
    p = np.linalg.solve(M, np.array([1.0, 0, 0, 0]))
    return p[1] * w12 - p[2] * w21


rng = np.random.default_rng(3)
for trial in range(40):
    x1, x2 = rng.uniform(-2.5, 2.5, 2)
    L, R, W = np.exp(rng.uniform(-1.5, 1.5, 3))
    u, b = (0.0, 1) if trial % 2 else (rng.uniform(0, 4), 1 + trial % 4 // 2)
    v = 1e-3
    direct = (master_current(v, x1, x2, u, b, L, R, W)
              - master_current(-v, x1, x2, u, b, L, R, W)) / (2*v)
    net = chain_rate(L, R, W, link_factors(x1, x2, u, b))
    assert abs(direct / net - 1) < 1e-5
    if u == 0 and b == 1:        # independent occupations: upper bound
        f1, f2 = expit(-x1), expit(-x2)
        series = 1 / (1/(L*f1*(1-f1)) + 1/(R*f2*(1-f2))
                      + 1/(W*f1*(1-f2)*phonon(x1-x2)))
        assert net <= series * (1 + 1e-12)


# ---- pure numbers A and kappa ----
def pure_numbers(u=0.0, b=1):
    h, hd = 1.0, 1.0
    x = np.arange(-40.0 - u, 40.0 + h, h)
    X1, X2 = np.meshgrid(x, x, indexing="ij")
    f = link_factors(X1, X2, u, b)
    c3 = f[4]**(1/3)
    total = logs = 0.0
    for delta in np.arange(-100.0, 100.5, hd):
        phi = end_paths(np.exp(-delta/2), np.exp(delta/2), f)
        wt = c3 * phi**(2/3)
        total += wt.sum()
        logs += (wt * np.log(f[4] / phi)).sum()
    A = 2*np.pi/np.sqrt(3) * total * h*h*hd
    kappa = 0.5 * (1 - 2*np.pi/(3*np.sqrt(3)) + 2/3 * logs/total)
    return A, kappa


A, kappa = pure_numbers()
xs = np.arange(-60.0, 60.1, 0.25)
DX = xs[:, None] - xs[None, :]
sech = 1 / (2*np.cosh(xs/2))
bose = phonon(DX) * np.exp(-DX/2)          # (D/2)/sinh(D/2)
E2 = sech @ bose**(1/3) @ sech * 0.25**2
A_series = gamma(1/3)**3 * E2
assert A < A_series


def mean_length(T, kap=kappa):
    return d/3 + a/3 * np.log(lam*kB*T/gam) + kap*a


def G_two(T, numbers=(A, kappa)):
    """S per nm^2"""
    return (np.pi/4 * numbers[0] * G_unit * g**2 * a**3
            * mean_length(T, numbers[1]) * (gam**2*lam)**(1/3)
            * (kB*T)**(4/3) * np.exp(-2*d/(3*a)))


# ---- test: optimal chain ----
kT = kB * T0
W0 = lam * kT
r_opt = d/3 + a/3 * np.log(W0/gam)
z_opt = (d - r_opt) / 2
K = (gam**2 * W0)**(1/3) * np.exp(-2*d/(3*a))


def log_resistance(p):
    return np.log(np.exp(2*p[0]/a)/gam + np.exp(2*(d-p[1])/a)/gam
                  + np.exp(2*abs(p[1]-p[0])/a)/W0)


best = minimize(log_resistance, [d/4, 0.8*d], method="Nelder-Mead",
                options={"xatol": 1e-8, "fatol": 1e-13, "maxiter": 2000})
assert abs(best.x[1] - best.x[0] - r_opt) < 1e-3
assert abs(np.exp(-best.fun) / (K/3) - 1) < 1e-5

# ---- test: closed position integral, traps at the Fermi level ----
zz = np.linspace(0, 0.7*d, 91)
rho = np.linspace(0, 30, 301)
r = np.sqrt((d - zz[:, None, None] - zz[None, :, None])**2 + rho**2)
ends = (np.exp(2*zz/a)[:, None] + np.exp(2*zz/a)[None, :]) / gam
rate = 0.25 / (ends[:, :, None] + np.exp(2*r/a)/W0)
lateral = simpson(2*np.pi*rho*rate, x=rho, axis=2)
quadrature = trapezoid(trapezoid(lateral, x=zz, axis=1), x=zz)
closed = np.pi*a**3/4 * gamma(1/3)**3 * K/4 * (r_opt + a/2)
assert abs(quadrature / closed - 1) < 0.01
del r, rate, lateral

# ---- test: complete result against sampling of all trap pairs ----
pts = np.clip(qmc.Sobol(d=5, seed=1).random_base2(20), 1e-9, 1 - 1e-9)
X1 = 2*np.log(np.tan(np.pi*pts[:, 0]/2))
X2 = 2*np.log(np.tan(np.pi*pts[:, 1]/2))
zl, zr = 0.7*d*pts[:, 2], 0.7*d*pts[:, 3]
spread = 2*a*d
rho2 = -spread*np.log(pts[:, 4])
measure = (4*np.pi**2*np.cosh(X1/2)*np.cosh(X2/2) * (0.7*d)**2
           * np.pi*spread*np.exp(rho2/spread))
factors = link_factors(X1, X2)
r12 = np.sqrt((d - zl - zr)**2 + rho2)


def sampled(T):
    e = kB*T
    G = G_unit/e * chain_rate(gam*np.exp(-2*zl/a), gam*np.exp(-2*zr/a),
                              lam*e*np.exp(-2*r12/a), factors)
    n = (g*e)**2 * measure
    first, second = np.mean(n*G), np.mean(n*G*G)
    return first, first**2/second


G_mc, chains = sampled(T0)
G_mc4, _ = sampled(4*T0)
slope_mc = np.log(G_mc4/G_mc) / np.log(4)
slope_formula = np.log(G_two(4*T0)/G_two(T0)) / np.log(4)
assert abs(G_mc/G_two(T0) - 1) < 0.03
assert abs(slope_mc - slope_formula) < 0.015

# ---- competing channels: one trap (elastic) and three traps ----
G_one = G_unit * g * gam * np.pi*a/4 * np.exp(-d/a)
z = np.linspace(0, d, 2001)
GL, GR = gam*np.exp(-2*z/a), gam*np.exp(-2*(d-z)/a)
lorentz = quad(lambda y: 1/(y*y + 0.25), -np.inf, np.inf)[0]
one_num = G_unit/(2*np.pi) * g * trapezoid(GL*GR/(GL+GR)*lorentz, x=z)
assert abs(one_num/G_one - 1) < 1e-3
s = np.exp(np.arange(-45.0, 45.5, 1.0))
sa, sb, sd = s[:, None, None], s[None, :, None], s[None, None, :]
three_num = np.sum(1/(sa + sb + sd + 1/(sa*sb*sd)))
assert abs(three_num/(gamma(0.25)**4/4) - 1) < 1e-3
middle = bose**0.25
E3 = (sech**0.75) @ middle @ np.diag(sech**0.5) @ middle @ (sech**0.75) * 0.25**3


def G_three(T):
    """Series-sum estimate; product of the two mean hop lengths."""
    e = kB*T
    r3 = d/4 + a/4*np.log(lam*e/gam) + a
    return (G_unit/e * (g*e)**3 * (a/2)**3 * (np.pi*a*r3)**2
            * 4*gamma(0.25)**4 * E3 * np.sqrt(gam*lam*e) * np.exp(-d/(2*a)))


def local_exponent(fun, T):
    return np.log(fun(1.05*T)/fun(T/1.05)) / (2*np.log(1.05))


def G_sum(T):
    return G_one + G_two(T) + G_three(T)


# ---- neglected effects ----
rbar = mean_length(T0)
n = np.arange(-5000, 5001)
U_bare = sc.e/(4*np.pi*sc.epsilon_0*eps_r) * 1e9 / r_opt
U = U_bare * r_opt * np.sum(1/np.abs(r_opt - 2*n*d) - 1/np.abs(d - 2*n*d))


def G_repulsion(T):
    return G_two(T, pure_numbers(U/(kB*T)))


def wavelength_factor(T):
    wave = np.abs(DX)*kB*T/hs
    cut = (1 - np.sinc(wave*mean_length(T)/np.pi)) / (1 + (wave*a/2)**2)**4
    return (sech @ (bose*cut)**(1/3) @ sech * 0.25**2) / E2


A_spin = pure_numbers(0.0, 2)
barrier = sc.hbar**2/(2*sc.m_e*(a*1e-9)**2)/sc.e
richardson = 4*np.pi*sc.m_e*sc.e*sc.k**2/sc.h**3
thermionic = richardson*T0/kB*np.exp(-barrier/kT)*1e-4
direct_tunnel = G_unit/(2*np.pi)*np.exp(-2*d/a)/(4*np.pi*a*d)*1e14
cm2 = 1e14

print(f"barrier thickness d = {d:.1f} nm, decay length a = {a:.2f} nm")
print(f"trap density of states g = {g*1e21:.2e} 1/(eV cm^3)")
print(f"metal-trap prefactor gamma = {gam:.3f} eV")
print(f"deformation potential = {deform:.1f} eV, t0 = {t0:.2f} eV")
print(f"mass density = {density:.0f} kg/m^3, sound speed = {sound:.0f} m/s")
print(f"relative permittivity = {eps_r:.1f}")
print(f"temperature = {T0:.1f} K, kT = {kT*1e3:.4f} meV")
print(f"hop coupling Lambda' = {lam:.2f} (dimensionless)")
print(f"Lambda' kT = {W0:.4f} eV")
print(f"Gamma(1/3)^3 = {gamma(1/3)**3:.4f}")
print(f"energy integral, series sum = {E2:.4f}")
print(f"A, series sum = {A_series:.3f}")
print(f"A, full network = {A:.3f}; ratio = {A/A_series:.4f}")
print(f"kappa, full network = {kappa:.4f}")
print(f"optimal hop length r* = {r_opt:.3f} nm")
print(f"optimal metal-trap distance = {z_opt:.3f} nm")
print(f"equal link energy K = {K:.3e} eV, rate K/hbar = {K/hbar:.3e} 1/s")
print(f"mean hop length rbar = {rbar:.3f} nm")
print(f"two-trap conductance = {G_two(T0)*cm2:.4e} S/cm^2")
print(f"same from sampled trap pairs = {G_mc*cm2:.4e} S/cm^2")
print(f"position integral, quadrature/closed form = {quadrature/closed:.5f}")
print(f"mean exponent {T0:.0f}-{4*T0:.0f} K: sampled {slope_mc:.4f}, "
      f"formula {slope_formula:.4f}")
print(f"local exponent 4/3 + a/(3 rbar) = {4/3 + a/(3*rbar):.4f}")
print("T (K) | one-trap, two-trap, three-trap (S/cm^2) | exponent of sum")
for T in (5.0, 10.0, 15.0, 20.0, 30.0):
    print(f"{T:5.1f} | {G_one*cm2:.3e}  {G_two(T)*cm2:.3e}  "
          f"{G_three(T)*cm2:.3e} | {local_exponent(G_sum, T):.3f}")
print(f"trap repulsion, unscreened = {U_bare*1e3:.2f} meV")
print(f"trap repulsion, screened by metals = {U*1e3:.2f} meV = {U/kT:.2f} kT")
print(f"conductance factor from repulsion = {G_repulsion(T0)/G_two(T0):.3f}")
print(f"local exponent with repulsion = {local_exponent(G_repulsion, T0):.3f}")
print(f"conductance factor from spin = {G_two(T0, A_spin)/G_two(T0):.3f}")
print(f"conductance factor, phonon wavelength = {wavelength_factor(T0):.3f}")
print(f"exponent change, phonon wavelength = "
      f"{local_exponent(wavelength_factor, T0):.3f}")
print(f"thermal phonon: q r* = {kT/hs*r_opt:.2f}, q a/2 = {kT/hs*a/2:.3f}")
print(f"trap-trap amplitude at r* = {t0*np.exp(-r_opt/a):.2e} eV")
print(f"level width over kT = {K/kT:.2e}")
print(f"direct tunnelling, order of size = {direct_tunnel:.1e} S/cm^2")
print(f"barrier height from a, free mass = {barrier:.4f} eV")
print(f"thermionic conductance at that height = {thermionic:.1e} S/cm^2")
print(f"effective chains = {chains*1e6:.3f} per um^2")
print(f"relative scatter, 100 um x 100 um = {1/np.sqrt(chains*1e10):.4f}")
print("OK")
```

Output:

```
barrier thickness d = 20.0 nm, decay length a = 0.80 nm
trap density of states g = 1.00e+18 1/(eV cm^3)
metal-trap prefactor gamma = 0.100 eV
deformation potential = 3.0 eV, t0 = 0.10 eV
mass density = 2300 kg/m^3, sound speed = 8000 m/s
relative permittivity = 12.0
temperature = 15.0 K, kT = 1.2926 meV
hop coupling Lambda' = 213.56 (dimensionless)
Lambda' kT = 0.2761 eV
Gamma(1/3)^3 = 19.2260
energy integral, series sum = 8.3086
A, series sum = 159.741
A, full network = 144.602; ratio = 0.9052
kappa, full network = 0.4423
optimal hop length r* = 6.937 nm
optimal metal-trap distance = 6.531 nm
equal link energy K = 8.105e-09 eV, rate K/hbar = 1.231e+07 1/s
mean hop length rbar = 7.291 nm
two-trap conductance = 1.0812e-04 S/cm^2
same from sampled trap pairs = 1.0806e-04 S/cm^2
position integral, quadrature/closed form = 0.99972
mean exponent 15-60 K: sampled 1.3689, formula 1.3690
local exponent 4/3 + a/(3 rbar) = 1.3699
T (K) | one-trap, two-trap, three-trap (S/cm^2) | exponent of sum
  5.0 | 2.124e-05  2.398e-05  1.480e-06 | 0.786
 10.0 | 2.124e-05  6.203e-05  8.778e-06 | 1.168
 15.0 | 2.124e-05  1.081e-04  2.486e-05 | 1.374
 20.0 | 2.124e-05  1.603e-04  5.201e-05 | 1.511
 30.0 | 2.124e-05  2.793e-04  1.472e-04 | 1.697
trap repulsion, unscreened = 17.30 meV
trap repulsion, screened by metals = 9.20 meV = 7.12 kT
conductance factor from repulsion = 1.628
local exponent with repulsion = 1.245
conductance factor from spin = 1.227
conductance factor, phonon wavelength = 0.746
exponent change, phonon wavelength = -0.057
thermal phonon: q r* = 1.70, q a/2 = 0.098
trap-trap amplitude at r* = 1.71e-05 eV
level width over kT = 6.27e-06
direct tunnelling, order of size = 3.7e-15 S/cm^2
barrier height from a, free mass = 0.0595 eV
thermionic conductance at that height = 2.1e-13 S/cm^2
effective chains = 0.111 per um^2
relative scatter, 100 um x 100 um = 0.0301
OK
```
